\section*{Minimum radius for a spherical quantum dot to bind an electron}

\section*{Question}

I am working on an exercise about semiconductor quantum dots. The electron has effective mass $0.05\,m_0$, the dot is a sphere, and the potential inside is $0.5$ eV lower than outside. I have to show that the radius must exceed $1.94$ nm for the dot to bind an electron.

Two attempts disagree with this. In one dimension a symmetric finite well has a bound state however shallow it is, so I expected no minimum radius. I then took the ground level of a sphere with hard walls, $\hbar^2\pi^2/(2mR^2)$, and required it to be less than $0.5$ eV. That gives $R>3.88$ nm, twice the stated value. Where does the factor of two come from, and does the result mean anything for a real dot?

\section*{Answer}

The hard wall forces half a wavelength into the radius. A finite well needs only slightly more than a quarter. The one-dimensional argument fails because the radial function must vanish at the centre of the sphere.

\subsection*{The model and the radial equation}

Take one parabolic, isotropic band with the same mass $m$ inside and outside. Let $V=0$ for $r<R$ and $V=V_0$ for $r>R$. A bound state is a normalizable state with $E<V_0$, and its binding energy is $W=V_0-E$. Write $\psi=u(r)Y_{lm}/r$. Then
\begin{equation}
-\frac{\hbar^2}{2m}u''+\left[V(r)+\frac{\hbar^2l(l+1)}{2mr^2}\right]u=Eu,
\qquad u(0)=0 .
\end{equation}
The condition at the origin keeps $\psi$ regular there.

It is enough to study $l=0$. Suppose a state $u_l$ with $l>0$ were bound. Used as a trial function in the $l=0$ problem, it has the same energy minus the positive mean centrifugal term, hence an energy below $V_0$. The $l=0$ continuum starts at $V_0$, so the variational principle guarantees an $l=0$ bound state that is lower still. If no $s$ state is bound, nothing is.

There is also no state with $E\le0$, since the potential is nowhere negative and the mean kinetic energy of a normalizable state is positive. For $0<E<V_0$ define
\begin{equation}
k^2=\frac{2mE}{\hbar^2},\qquad
\kappa^2=\frac{2mW}{\hbar^2},\qquad
k^2+\kappa^2=\frac{2mV_0}{\hbar^2}. \label{sum}
\end{equation}
Inside, $u''=-k^2u$ and $u(0)=0$ leave $u=A\sin kr$. Outside, $u''=\kappa^2u$ and normalizability leave $u=Be^{-\kappa r}$.

\subsection*{Matching and the threshold}

With equal masses, $u$ and $u'$ are continuous at $R$:
\begin{align}
A\sin kR&=Be^{-\kappa R},\\
kA\cos kR&=-\kappa Be^{-\kappa R}.
\end{align}
If $\sin kR$ were zero, the first line would give $B=0$ and the second $A=0$. So $\sin kR\ne0$, and division gives $k\cot kR=-\kappa$. Multiply by $-R$, set $x=kR$ and $x_0=R\sqrt{2mV_0}/\hbar$, and use (\ref{sum}) in the form $x^2+(\kappa R)^2=x_0^2$:
\begin{equation}
-x\cot x=\sqrt{x_0^2-x^2}. \label{match}
\end{equation}

\emph{Necessity.} For a bound state the right side is positive, so $\cot x<0$. The cotangent is not negative on $0<x\le\pi/2$, hence $x>\pi/2$. Since $E<V_0$ also means $x<x_0$, we need $x_0>\pi/2$.

\emph{Sufficiency.} Let $x_0>\pi/2$ and subtract the right side of (\ref{match}) from the left. At $x=\pi/2$ the difference is $-\sqrt{x_0^2-\pi^2/4}<0$. If $x_0<\pi$, the difference at $x=x_0$ is $-x_0\cot x_0>0$. If $x_0\ge\pi$, it tends to $+\infty$ as $x$ approaches $\pi$ from below. In both cases it changes sign, so there is a root with $E<V_0$.

\emph{Equality.} At $x_0=\pi/2$ the solution with $E=V_0$ has zero slope at $R$. Outside, $u''=0$, so $u$ stays constant and cannot be normalized. The inequality is therefore strict:
\begin{equation}
R>R_c=\frac{\pi}{2}\sqrt{\frac{\hbar^2}{2mV_0}}
=\frac{\pi\hbar}{2\sqrt{2mV_0}}.
\end{equation}

For $m=0.05\,m_0$, $\hbar^2/(2m)=0.7620$ eV\,nm$^2$, and
\begin{equation}
R_c=\frac{\pi}{2}\sqrt{\frac{0.7620}{0.5}}\ \text{nm}
=1.5708\times1.2345\ \text{nm}=1.94\ \text{nm}.
\end{equation}
Diagonalizing the radial Hamiltonian on a grid for several larger radii, and extrapolating $R$ to $\kappa=0$, also gives $1.94$ nm. The numerical output below lists both values to more digits.

\subsection*{Why your two estimates differ}

To join a decaying exponential, $u$ must already be falling at $R$. It starts from zero as a sine, so it has to pass its maximum inside the dot, which takes more than a quarter wavelength. In one dimension the even state starts as a cosine, with zero slope at the centre, and falls from there on. For a well of width $L$ its matching condition is $k\tan(kL/2)=\kappa$, which has a root for any depth: the left side rises from zero while the right side falls from a positive value to zero.

Your hard wall demands $u(R)=0$, so $kR=\pi$. Setting that level equal to $V_0$ gives $x_0=\pi$, or $R=2R_c=3.88$ nm. The wall forbids the tail outside and so overestimates the energy. It becomes a good approximation for $x_0\gg\pi$: the right side of (\ref{match}) is then large, which pushes the lowest root towards $\pi$. The approach is slow. Near $\pi$ the left side is about $\pi/(\pi-x)$, so $\pi-x\approx\pi/x_0$ and the hard-wall energy is too high by a fraction of about $2/x_0$. That is still 23\% at $x_0=3\pi$, or $R=11.6$ nm.

The radius $2R_c$ does have a meaning in the finite well: it is where the first $p$ state appears. At $E=V_0$ and $l=1$, the decaying outside solution is $u\propto1/r$, so $(ru)'=0$ at $R$. Inside, $ru\propto \sin(kr)/k-r\cos kr$, whose derivative is $kr\sin kr$. This vanishes first at $kR=\pi$. Between $1.94$ and $3.88$ nm the dot thus has one bound $s$ level and no bound $p$ level. (A second $s$ level needs the next interval with $\cot x<0$, which starts at $x=3\pi/2$, so it appears only for $R>3R_c$.)

\subsection*{How strongly is the electron held?}

Just above threshold, let $\varepsilon=R/R_c-1$ and $x=\pi/2+\delta$. Then $\cot x=-\tan\delta\approx-\delta$, and (\ref{match}) gives $\kappa R\approx(\pi/2)\delta$. Because $x_0^2-x^2=(\kappa R)^2$ is of second order, $x\approx x_0$ to first order, so $\delta\approx x_0-\pi/2=(\pi/2)\varepsilon$. Hence
\begin{equation}
\kappa R\approx\frac{\pi^2}{4}\varepsilon,\qquad
W=V_0\frac{(\kappa R)^2}{x_0^2}\approx
V_0\frac{(\pi^4/16)\varepsilon^2}{\pi^2/4}
=\frac{\pi^2}{4}V_0\varepsilon^2 .
\end{equation}
Binding starts quadratically. For $R=2$ nm, $\varepsilon=0.0314$ and the law gives $W\approx0.0012$ eV, about 8\% above the solution of (\ref{match}). The amplitude $u$ decays over $1/\kappa=26$ nm, thirteen times the dot radius. Such a dot passes the criterion but hardly localizes the electron.

Now take $R=3$ nm. Here $x_0=3/1.2345=2.430$, and (\ref{match}) has the root $x=2.099$, with $\kappa R=1.225$. Therefore
\begin{align}
E&=0.7620\times\frac{2.099^2}{3^2}\ \text{eV}=0.373\ \text{eV},\\
W&=0.500-0.373=0.127\ \text{eV}.
\end{align}
The hard-wall formula would put the level at $0.7620\,\pi^2/9\approx0.84$ eV and wrongly declare this dot empty.

The probability of finding the electron outside follows from the normalization. With $A=1$, the two parts of $\int u^2dr$ are
\begin{equation}
I_{\rm in}=\frac R2-\frac{\sin kR\cos kR}{2k},\qquad
I_{\rm out}=\frac{\sin^2kR}{2\kappa}.
\end{equation}
Matching gives $\cos kR=-(\kappa/k)\sin kR$. Inserted in $\sin^2+\cos^2=1$, this yields $\sin^2kR=k^2/(k^2+\kappa^2)=E/V_0$. The sum is then
\begin{equation}
I_{\rm in}+I_{\rm out}=\frac R2+\frac{\sin^2kR}{2}
\left(\frac{\kappa}{k^2}+\frac1\kappa\right)
=\frac R2+\frac1{2\kappa},
\end{equation}
because the bracket equals $(k^2+\kappa^2)/(k^2\kappa)$. Dividing,
\begin{equation}
P_{\rm out}=\frac{E/V_0}{1+\kappa R}
=\frac{0.373/0.5}{2.225}=0.34 .
\end{equation}
A third of the probability lies in the barrier, so the barrier's properties matter.

\subsection*{What changes in a real dot}

The given numbers are roughly those of strained InAs dots in GaAs. Real dots of this kind are usually flat rather than spherical, a few nanometres high and often 10 to 20 nm or more across, and they commonly sit on a thin wetting layer. The 3 nm sphere has less volume than a typical one. The estimates below change the model one assumption at a time, except where stated.

\emph{Masses.} If the barrier mass differs, $\psi$ and $\psi'/m$ are continuous. Since $\psi'/\psi=u'/u-1/r$,
\begin{equation}
\frac{k\cot kR-1/R}{m_{\rm in}}=\frac{-\kappa-1/R}{m_{\rm out}},
\end{equation}
and setting $\kappa=0$ gives the threshold condition $x\cot x=1-m_{\rm in}/m_{\rm out}$. With a rough GaAs value $m_{\rm out}=0.067\,m_0$ the right side is positive, so $x<\pi/2$, and the critical radius falls to $1.72$ nm. A heavier barrier lowers the kinetic energy of the tail. The band is also nonparabolic. In a simple two-band form, $m_{\rm in}(E)=m(1+E/E_g)$ with a rough $E_g=1$ eV, the inside mass at the barrier edge is $0.075\,m_0$. Both corrections together give $1.66$ nm, about 15\% below $R_c$, and raise the binding of the 3 nm dot from $0.127$ to $0.18$ eV. That value keeps the barrier mass at its band-edge value. Letting it fall below the barrier edge in the same two-band form, with a gap of $1.5$ eV, leaves the threshold unchanged and gives $0.17$ eV.

\emph{Shape.} A disc 2 nm high with the volume of the 3 nm sphere, and the original mass and depth, binds by only $0.068$ eV. It does bind, although its height is well below the critical diameter of $3.88$ nm. The $1.94$ nm criterion is therefore not a minimum height for flat dots.

\emph{Wetting layer.} A layer 0.5 nm thick with the same depth has its own state about $0.02$ eV below the barrier. An electron can escape into that layer, so if the dot level is held fixed, the escape energy of the 3 nm dot drops from $0.127$ to about $0.11$ eV. The layer also lowers the dot level, by about $0.01$ eV for a sphere resting on it, which brings the escape energy back to about $0.12$ eV.

\emph{Temperature.} At 300 K, $k_BT=0.026$ eV. The 3 nm dot has $W\approx4.9\,k_BT$, and $W$ equals $k_BT$ at $R=2.28$ nm. In this model, a dot meant to hold an electron at room temperature must be clearly larger than that; how much larger depends on the capture and escape rates.

\emph{Electric field.} In a uniform field the potential far away on one side drops below the level, so the bound state becomes a resonance, which is long-lived only if the field is weak enough. At $0.05$ MV/cm the slope is $F=0.005$ eV/nm. At the edge of the 3 nm dot the remaining barrier is $W_e=0.127-0.015=0.112$ eV, and the semiclassical exponent is
\begin{equation}
2\int_0^{W_e/F}\sqrt{\frac{2m(W_e-Fs)}{\hbar^2}}\,ds
=\frac43\,\frac{W_e^{3/2}}{F}\sqrt{\frac{2m}{\hbar^2}}\approx11.4 .
\end{equation}
Multiplying the crossing time $2Rm/(\hbar k)$ by the exponential of this number gives roughly $0.3$ ns, but that treats the electron as if it always moved along the field. In the sphere the wave spreads over all directions, and only a small part of it, close to the field direction, tunnels this easily. The lifetime of the model dot is therefore about a hundred times longer, some tens of nanoseconds.

Finally, the critical diameter is only about 6.5 lattice constants, taking a rough $0.6$ nm for each. An effective mass and an abrupt wall are strained at that size, and I have not estimated the resulting error. The value $1.94$ nm is the correct threshold of the stated model; for a real dot it sets a length scale of about 2 nm.

\section*{Numbers as computed}
\begin{verbatim}
Effective mass: 0.05 m0; well depth: 0.5 eV
hbar^2/(2m): 0.7620 eV nm^2
Length hbar/sqrt(2 m V0): 1.2345 nm
Critical radius, formula: 1.9391 nm
Critical radius, grid extrapolation: 1.9406 nm
Radius for first p state: 3.878 nm
Weak dot radius: 2.0 nm
Weak dot R/Rc - 1: 0.0314
Weak dot binding, matching: 0.00113 eV
Weak dot binding, onset law: 0.00121 eV
Weak dot decay length 1/kappa: 26.0 nm
Onset law relative error at 1% excess: 0.0242
Onset law relative error at 0.1% excess: 0.00246
Example radius: 3.0 nm
Example x0: 2.4301
Example root x = kR: 2.0990
Example kappa R: 1.2247
Example level E: 0.3730 eV
Example binding W: 0.1270 eV
Example binding, radial grid: 0.1270 eV
Example binding, two-coordinate grid: 0.1271 eV
Example decay length 1/kappa: 2.45 nm
Outside probability, formula: 0.3353
Outside probability, grid: 0.3353
Barrier mass used for correction: 0.067 m0
Critical radius with barrier mass: 1.716 nm
Example binding with barrier mass: 0.1594 eV
Two-band gap parameter: 1.0 eV
Inside mass at barrier edge: 0.0750 m0
Critical radius, barrier mass + nonparabolic: 1.656 nm
Example binding, barrier mass + nonparabolic: 0.1845 eV
Equal-volume disc height: 2.0 nm
Equal-volume disc radius: 4.243 nm
Equal-volume disc binding: 0.0679 eV
Wetting layer thickness: 0.5 nm
Wetting layer level below barrier: 0.0195 eV
Example level below wetting layer: 0.1075 eV
kT at 300 K: 0.0259 eV
Example W/kT: 4.91
Radius at which W = kT: 2.282 nm
Electric field: 0.05 MV/cm
Barrier left at dot edge: 0.1120 eV
Tunnelling exponent: 11.45
Rough tunnelling lifetime: 0.3 ns
Rough lattice constant: 0.6 nm
Critical diameter in lattice constants: 6.5
\end{verbatim}
